**Electron-hole liquid in germanium: equilibrium density and binding**

The program minimises the kinetic plus Vashishta-Kalia exchange-correlation energy per pair and compares the minimum with the exciton of the same band model. Here `rs` is the pair radius in units of a = κħ²/(μe²), energies are in units of R = μe⁴/(2κ²ħ²), and a band of mass m has c = μ/m. It asserts the kinetic energy against state counting, the spinor overlaps against spin-3/2 matrices, and the exchange factors against independent integrals or known limits. The RPA integration is tested against a jellium parametrisation, and the exciton solver against hydrogen, rotational degeneracy and an ellipsoidal trial state. The output gives a density of 2.34e17 cm^-3 and an energy of -6.07 meV, which is 1.88 meV below the exciton at -4.19 meV. Exchange plus RPA correlation gives 2.78e17 cm^-3 and -6.59 meV, and the program asserts only moderate agreement between the two treatments. With one valley the binding given by the functional falls to 0.38 meV.

## Check in Python

```python
"""Electron-hole liquid in germanium: test that kinetic plus exchange-
correlation energy per pair has a minimum near 2.3e17 cm^-3, below the exciton.
Reduced units: length a = kappa*hbar^2/(mu*e^2), energy R = mu*e^4/(2*kappa^2*
hbar^2). A band of mass m has energy c*k^2 with c = mu/m; the Coulomb energy
is 2/r. rs is the radius of the sphere holding one pair, in units of a.
Exchange-correlation: Vashishta-Kalia fit. Independent comparison: exchange plus
RPA with anisotropic valleys and coupled spin-3/2 hole bands.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar
from scipy.special import gamma, lpmv, factorial
from pyscf.dft import libxc

pi = np.pi
# Accepted band inputs for germanium, masses in free-electron masses
m_long, m_trans, m_heavy, m_light, kappa = 1.58, 0.082, 0.347, 0.042, 15.36
mu = 1 / ((1/m_long + 2/m_trans)/3 + (1/m_heavy + 1/m_light)/2)
rydberg_mev = sc.Rydberg * sc.h * sc.c / sc.e * 1000
R = rydberg_mev * mu / kappa**2
a_cm = sc.physical_constants["Bohr radius"][0] * 100 * kappa / mu
c_long, c_trans = mu/m_long, mu/m_trans
c_heavy, c_light = mu/m_heavy, mu/m_light
m_de = (m_long*m_trans**2)**(1/3)
m_dh = (m_heavy**1.5 + m_light**1.5)**(2/3)
c_de, c_dh = mu/m_de, mu/m_dh


def gauss(number, low=0.0, high=1.0):
    x, w = np.polynomial.legendre.leggauss(number)
    return low + (high-low)*(x+1)/2, w*(high-low)/2


def density(rs):
    return 3/(4*pi*rs**3)


def kinetic(n, valleys=4):
    return 0.6*(3*pi**2*n)**(2/3)*(c_de/valleys**(2/3) + c_dh)


def vk_xc(rs):
    return (-4.8316 - 5.0879*rs)/(0.0152 + 3.0426*rs + rs**2)


def hole_fermi(n):
    kh = (3*pi**2*n/(1 + (c_heavy/c_light)**1.5))**(1/3)
    return kh, kh*np.sqrt(c_heavy/c_light)


# Kinetic energy: count states of the ellipsoids on a momentum grid
kx = (np.arange(100)+0.5)*1.02/np.sqrt(c_trans)/100
kz = (np.arange(160)+0.5)*1.02/np.sqrt(c_long)/160
energy_grid = (c_trans*(kx[:, None, None]**2 + kx[None, :, None]**2)
               + c_long*kz[None, None, :]**2)
inside = energy_grid <= 1.0
cell = (kx[1]-kx[0])**2*(kz[1]-kz[0])
n_grid = 4*2*8*inside.sum()*cell/(2*pi)**3
t_grid = energy_grid[inside].mean()
t_formula = 0.6*c_de*(3*pi**2*n_grid/4)**(2/3)
assert abs(t_grid/t_formula - 1) < 0.005
# Hole populations: free minimisation must give the common Fermi level
split = minimize_scalar(lambda f: c_light*f**(5/3) + c_heavy*(1-f)**(5/3),
                        bounds=(1e-8, 0.5), method="bounded",
                        options={"xatol": 1e-10})
assert abs(split.fun/c_dh - 1) < 1e-6

# Spin-3/2 matrices and band projectors
spins = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt([3.0, 4.0, 3.0]), 1)
J_x, J_z = (raising + raising.T)/2, np.diag(spins)


def heavy_projector(cos_theta):
    spin = np.sqrt(1-cos_theta**2)*J_x + cos_theta*J_z
    return (spin@spin - np.eye(4)/4)/2


for cosine in (0.1, 0.55, 0.9):
    p0, p1 = heavy_projector(1.0), heavy_projector(cosine)
    assert abs(np.trace(p0@p1) - (1+3*cosine**2)/2) < 1e-12
    assert abs(np.trace(p0@(np.eye(4)-p1)) - 1.5*(1-cosine**2)) < 1e-12


def hole_exchange(n, coupled=True):
    """Exchange energy per hole from the double momentum integral."""
    total = 0.0
    fermi = hole_fermi(n)
    for i, kf1 in enumerate(fermi):
        k, wk = gauss(160, 0, kf1)
        for j, kf2 in enumerate(fermi):
            p, wp = gauss(187, 0, kf2)
            kk, pp = k[:, None], p[None, :]
            A = (kk**2 + pp**2)/(2*kk*pp)
            L = 2*np.log((kk+pp)/np.abs(kk-pp))
            X = A**2*L - 2*A
            if coupled:
                overlap = (L+3*X)/2 if i == j else 1.5*(L-X)
            else:
                overlap = 2*L if i == j else 0*L
            total += np.sum(wk[:, None]*wp*kk*pp*overlap/2)
    return -total/(2*pi**3*n)


n_one = density(1.0)
kh1, kl1 = hole_fermi(n_one)
plain_exchange = -1.5/pi*(kh1**4+kl1**4)/(kh1**3+kl1**3)
assert abs(hole_exchange(n_one, False)/plain_exchange - 1) < 2e-3
# Anisotropy factor: closed form against average over physical momenta
at, al = m_trans/m_de, m_long/m_de
phi = np.arctan(np.sqrt((al-at)/at))/np.sqrt(at*(al-at))
x_av, w_av = gauss(100)
phi_direct = np.sum(w_av/np.sqrt((1-x_av**2)/at + x_av**2/al))
assert abs(phi/phi_direct - 1) < 1e-8
x_electron = -1.5/pi*(3*pi**2*n_one/4)**(1/3)*phi
x_hole = hole_exchange(n_one)
x_total = x_electron + x_hole


def lindhard(q, w, c, kf):
    """Positive polarisability of one spin-degenerate band at frequency i*w."""
    Q, U = q/kf, w/(2*c*q*kf)
    log = np.log(((1+Q/2)**2+U**2)/((1-Q/2)**2+U**2))
    near = kf/(4*pi**2*c)*(1 + (1+U**2-Q**2/4)/(2*Q)*log
                           - U*(np.arctan((1+Q/2)/U)+np.arctan((1-Q/2)/U)))
    far = 2*kf**3/(3*pi**2)*c*q**2/((c*q**2)**2+w**2)
    return np.where(Q**2/4+U**2 > 1e4, far, near)


def hole_response(q, w, n, coupled=True):
    """Heavy/light response, analytic in angle and numerical in |k|."""
    q, w = np.broadcast_arrays(q, w)
    qq, ww = q[..., None], w[..., None]
    result = np.zeros(q.shape)
    fermi, curvature = hole_fermi(n), (c_heavy, c_light)
    for i in range(2):
        k, wk = gauss(48, 0, fermi[i])
        z = curvature[i]*k**2 - 1j*ww
        low, high, B = (k-qq)**2, (k+qq)**2, k**2-qq**2
        for j in range(2):
            c = curvature[j]
            dlog = np.log(c*high-z) - np.log(c*low-z)
            i0 = dlog/c
            i1 = (high-low)/c + z*dlog/c**2
            inverse = (dlog-np.log(high/low))/z
            cos2 = (i1 + 2*B*i0 + B**2*inverse)/(4*k**2)
            if coupled:
                f = (i0+3*cos2)/2 if i == j else 1.5*(i0-cos2)
            else:
                f = 2*i0 if i == j else 0*i0
            result += np.sum(wk*k*f.real/qq, axis=-1)/(4*pi**2)
    if not coupled:
        return result
    far = sum(n*c*q**2/((c*q**2)**2+w**2) for c in curvature)
    kh = fermi[0]
    return np.where((q > 50*kh) | (w > 100*c_light*kh*(kh+q)), far, result)


q_test, w_test = np.array([0.4, 1.3, 4.0]), np.array([0.3, 0.7, 2.0])
plain = hole_response(q_test, w_test, n_one, False)
bands = (lindhard(q_test, w_test, c_heavy, kh1)
         + lindhard(q_test, w_test, c_light, kl1))
assert np.max(np.abs(plain/bands-1)) < 2e-3


def rpa_correlation(n, kf, c_scale, response, weights, nodes=40):
    y, wy = gauss(nodes)
    f, wf = gauss(nodes+8)
    q = (1.5*kf*y/(1-y))[:, None]
    dq = (1.5*kf*wy/(1-y)**2)[:, None]
    scale = c_scale*q*(2*kf+q)
    w, dw = scale*f/(1-f), scale*wf/(1-f)**2
    x = 8*pi/q**2*response(q, w)
    values = np.tensordot(weights, np.log1p(x)-x, axes=(0, 0))
    return np.sum(q**2*dq*dw*values)/(4*pi**3*n)


for rs_test in (1.0, 3.0):
    n_test = density(rs_test)
    kf_test = (3*pi**2*n_test)**(1/3)
    ours = rpa_correlation(n_test, kf_test, 1.0,
                           lambda q, w: lindhard(q, w, 1.0, kf_test)[None],
                           np.ones(1))/2
    fit = libxc.eval_xc(",LDA_C_VWN_RPA", np.array([n_test]))[0][0]
    assert abs(ours/fit-1) < 0.02  # the library function is itself a fit

# Directions in one symmetry wedge, and their projections on the four valleys
u, wu = gauss(8)
angle, wa = gauss(6, 0, pi/4)
cz, az = [v.ravel() for v in np.meshgrid(u, angle, indexing="ij")]
direction_weight = np.outer(wu, wa).ravel()/(pi/4)
directions = np.array([np.sqrt(1-cz**2)*np.cos(az),
                       np.sqrt(1-cz**2)*np.sin(az), cz]).T
axes = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]])/np.sqrt(3)
cos_sq = (directions@axes.T)**2
stretch = np.sqrt((c_trans*(1-cos_sq)+c_long*cos_sq)/c_de)


def germanium_rpa(rs, nodes=40):
    n = density(rs)
    kfe = (3*pi**2*n/4)**(1/3)

    def response(q, w):
        electrons = sum(lindhard(stretch[:, v, None, None]*q, w, c_de, kfe)
                        for v in range(4))
        return electrons + hole_response(q, w, n)[None]
    return rpa_correlation(n, hole_fermi(n)[0], 0.3, response,
                           direction_weight, nodes)


def radial_integral(power, exponent):
    return gamma((power+1)/2)/(2*exponent**((power+1)/2))


def exciton(M, ct, cl, ch, clh, lmax=12):
    """Lowest exciton energy at total angular momentum projection M."""
    alpha = 0.02*2.0**np.arange(15)
    beta = 1/(4*alpha)
    x, wx = gauss(36, -1, 1)
    matrices = np.array([(ct*(1-v*v)+cl*v*v+clh)*np.eye(4)
                         + (ch-clh)*heavy_projector(v) for v in x])
    channels = []
    for l in range(0, lmax+1, 2):
        for i, spin in enumerate(spins):
            m = int(round(M-spin))
            if abs(m) <= l:
                b = abs(m)
                norm = np.sqrt((2*l+1)/(4*pi)*factorial(l-b)/factorial(l+b))
                Y = norm*lpmv(b, l, x)*((-1)**b if m < 0 else 1)
                channels.append((l, i, Y))
    size = len(alpha)
    H = np.zeros((size*len(channels),)*2)
    S = np.zeros_like(H)
    for a, (l, i, Y) in enumerate(channels):
        rows = slice(a*size, (a+1)*size)
        N_r = radial_integral(2*l+2, 2*alpha)**-0.5
        N_p = radial_integral(2*l+2, 2*beta)**-0.5
        for b, (l2, j, Y2) in enumerate(channels):
            cols = slice(b*size, (b+1)*size)
            N_p2 = radial_integral(2*l2+2, 2*beta)**-0.5
            angular = 2*pi*np.sum(wx*Y*Y2*matrices[:, i, j])
            H[rows, cols] = angular*np.outer(N_p, N_p2)*radial_integral(
                l+l2+4, beta[:, None]+beta)
            if a == b:
                pair = alpha[:, None]+alpha
                S[rows, cols] = np.outer(N_r, N_r)*radial_integral(2*l+2, pair)
                H[rows, cols] -= 2*np.outer(N_r, N_r)*radial_integral(
                    2*l+1, pair)
    return eigh(H, S, eigvals_only=True, subset_by_index=[0, 0])[0]


assert abs(exciton(0.5, 0.5, 0.5, 0.5, 0.5, 4)+1) < 1e-3
c_e_mean = (2*c_trans+c_long)/3
round_half = exciton(0.5, c_e_mean, c_e_mean, c_heavy, c_light, 8)
round_three = exciton(1.5, c_e_mean, c_e_mean, c_heavy, c_light, 8)
assert abs(round_half-round_three) < 1e-5
c_h_mean = (c_heavy+c_light)/2


def ellipsoid_trial(log_radii):
    a, b = np.exp(log_radii)
    attraction = np.sum(w_av/np.sqrt(a*a*(1-x_av**2)+b*b*x_av**2))
    return (2*(c_trans+c_h_mean)/(3*a*a) + (c_long+c_h_mean)/(3*b*b)
            - 2*attraction)


trial = minimize(ellipsoid_trial, [0.0, -0.1], method="Nelder-Mead").fun
basis_value = exciton(0.5, c_trans, c_long, c_h_mean, c_h_mean)
assert basis_value < trial+1e-4 and abs(basis_value/trial-1) < 0.01
ex_half = exciton(0.5, c_trans, c_long, c_heavy, c_light)
ex_three = exciton(1.5, c_trans, c_long, c_heavy, c_light)
ex_short = exciton(0.5, c_trans, c_long, c_heavy, c_light, 8)
assert abs(ex_half/ex_short-1) < 0.005
ex_energy = min(ex_half, ex_three)


def liquid(rs, valleys=4):
    return kinetic(density(rs), valleys)+vk_xc(rs)


best = minimize_scalar(liquid, bounds=(0.2, 2), method="bounded",
                       options={"xatol": 1e-9})
rs0, n0, e0 = best.x, density(best.x), best.fun
fermi_e = c_de*(3*pi**2*n0/4)**(2/3)
fermi_h = c_heavy*hole_fermi(n0)[0]**2
step = 1e-4
xc_mu = ((n0*(1+step)*vk_xc(rs0*(1+step)**(-1/3))
          - n0*(1-step)*vk_xc(rs0*(1-step)**(-1/3)))/(2*step*n0))
assert abs(fermi_e+fermi_h+xc_mu-e0) < 1e-5
one = minimize_scalar(lambda r: liquid(r, 1), bounds=(0.2, 3),
                      method="bounded")
kin_coefficient = kinetic(n_one)
hf = minimize_scalar(lambda r: kin_coefficient/r**2+x_total/r,
                     bounds=(0.2, 5), method="bounded")
assert abs(hf.fun + x_total**2/(4*kin_coefficient)) < 1e-6
corr0 = germanium_rpa(rs0)
assert abs(corr0/germanium_rpa(rs0, 56)-1) < 0.01
rpa_xc = x_total/rs0+corr0
# RPA omits exchange scattering, so only moderate agreement can be required
assert abs(rpa_xc/vk_xc(rs0)-1) < 0.20
rpa_min = minimize_scalar(
    lambda r: kinetic(density(r))+x_total/r+germanium_rpa(r),
    bounds=(0.3, 1.0), method="bounded", options={"xatol": 1e-4})
assert 0.31 < rpa_min.x < 0.99
assert 0.6 < density(rpa_min.x)/n0 < 1.6
density_cm = n0/a_cm**3
assert 2.0e17 < density_cm < 2.8e17
assert e0 < ex_energy and rpa_min.fun < ex_energy
assert hf.fun > ex_energy and one.fun > e0


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Input longitudinal electron mass", m_long, "m0")
show("Input transverse electron mass", m_trans, "m0")
show("Input heavy-hole mass", m_heavy, "m0")
show("Input light-hole mass", m_light, "m0")
show("Input dielectric constant", kappa, form=".2f")
show("Reduced optical mass", mu, "m0", ".5f")
show("Electron density-of-states mass per valley", m_de, "m0")
show("Hole density-of-states mass", m_dh, "m0")
show("Length unit a", a_cm*1e7, "nm", ".3f")
show("Energy unit R", R, "meV")
show("Kinetic coefficient A", kin_coefficient, "R")
show("Electron anisotropy factor phi", phi)
show("Electron exchange coefficient", x_electron, "R")
show("Hole exchange coefficient with overlaps", x_hole, "R")
show("Hole exchange coefficient without overlaps", plain_exchange, "R")
show("Total exchange coefficient", x_total, "R")
show("Equilibrium rs", rs0)
show("Equilibrium density", density_cm, "cm^-3", ".3e")
show("Equilibrium density", density_cm*1e6, "m^-3", ".3e")
show("Kinetic energy per pair", kinetic(n0)*R, "meV", ".3f")
show("Vashishta-Kalia xc energy per pair", vk_xc(rs0)*R, "meV", ".3f")
show("Liquid energy per pair", e0*R, "meV", ".3f")
show("Electron Fermi energy", fermi_e*R, "meV", ".3f")
show("Hole Fermi energy", fermi_h*R, "meV", ".3f")
show("xc part of pair chemical potential", xc_mu*R, "meV", ".3f")
show("Light-hole fraction", split.x, form=".5f")
show("Exciton energy, |M|=1/2", ex_half*R, "meV", ".3f")
show("Exciton energy, |M|=3/2", ex_three*R, "meV", ".3f")
show("Exciton |M|=1/2, smaller basis lmax=8", ex_short*R, "meV", ".3f")
show("Liquid binding relative to exciton", (ex_energy-e0)*R, "meV", ".3f")
show("Kinetic plus exchange only: minimum energy", hf.fun*R, "meV", ".3f")
show("Kinetic plus exchange only: density", density(hf.x)/a_cm**3,
     "cm^-3", ".3e")
show("Exchange at functional minimum", x_total/rs0*R, "meV", ".3f")
show("RPA correlation at functional minimum", corr0*R, "meV", ".3f")
show("Exchange plus RPA at functional minimum", rpa_xc*R, "meV", ".3f")
show("Difference from functional xc", 100*(rpa_xc/vk_xc(rs0)-1), "%", ".2f")
show("RPA liquid: equilibrium density", density(rpa_min.x)/a_cm**3,
     "cm^-3", ".3e")
show("RPA liquid: energy per pair", rpa_min.fun*R, "meV", ".3f")
show("RPA liquid: binding relative to exciton",
     (ex_energy-rpa_min.fun)*R, "meV", ".3f")
show("One-valley functional: density", density(one.x)/a_cm**3,
     "cm^-3", ".3e")
show("One-valley functional: energy per pair", one.fun*R, "meV", ".3f")
show("One-valley functional: binding relative to exciton",
     (ex_energy-one.fun)*R, "meV", ".3f")
for radius in (0.45, rs0, 0.75):
    show(f"Functional energy at rs={radius:.4f}", liquid(radius)*R,
         "meV", ".3f")
print("finished without a failed check")
```

Running it gives:

```
Input longitudinal electron mass: 1.5800 m0
Input transverse electron mass: 0.0820 m0
Input heavy-hole mass: 0.3470 m0
Input light-hole mass: 0.0420 m0
Input dielectric constant: 15.36
Reduced optical mass: 0.04611 m0
Electron density-of-states mass per valley: 0.2198 m0
Hole density-of-states mass: 0.3567 m0
Length unit a: 17.627 nm
Energy unit R: 2.6592 meV
Kinetic coefficient A: 0.4697 R
Electron anisotropy factor phi: 0.8411
Electron exchange coefficient: -0.4855 R
Hole exchange coefficient with overlaps: -0.6647 R
Hole exchange coefficient without overlaps: -0.8800 R
Total exchange coefficient: -1.1503 R
Equilibrium rs: 0.5710
Equilibrium density: 2.342e+17 cm^-3
Equilibrium density: 2.342e+23 m^-3
Kinetic energy per pair: 3.831 meV
Vashishta-Kalia xc energy per pair: -9.898 meV
Liquid energy per pair: -6.067 meV
Electron Fermi energy: 2.501 meV
Hole Fermi energy: 3.884 meV
xc part of pair chemical potential: -12.452 meV
Light-hole fraction: 0.04041
Exciton energy, |M|=1/2: -3.263 meV
Exciton energy, |M|=3/2: -4.191 meV
Exciton |M|=1/2, smaller basis lmax=8: -3.263 meV
Liquid binding relative to exciton: 1.877 meV
Kinetic plus exchange only: minimum energy: -1.873 meV
Kinetic plus exchange only: density: 8.004e+16 cm^-3
Exchange at functional minimum: -5.357 meV
RPA correlation at functional minimum: -5.046 meV
Exchange plus RPA at functional minimum: -10.403 meV
Difference from functional xc: 5.09 %
RPA liquid: equilibrium density: 2.779e+17 cm^-3
RPA liquid: energy per pair: -6.587 meV
RPA liquid: binding relative to exciton: 2.397 meV
One-valley functional: density: 6.799e+16 cm^-3
One-valley functional: energy per pair: -4.568 meV
One-valley functional: binding relative to exciton: 0.377 meV
Functional energy at rs=0.4500: -5.766 meV
Functional energy at rs=0.5710: -6.067 meV
Functional energy at rs=0.7500: -5.821 meV
finished without a failed check
```
